# Why a single-lifetime LED's optical and electrical bandwidths differ by √3

**Question**

I have an LED whose carriers have a single lifetime of 1 ns. I am asked for two modulation bandwidths: the frequency at which the optical power has dropped to half, and the frequency at which the electrical power from a photodetector has dropped to half. I am also told to explain why they differ by a factor of \(\sqrt3\).

This confuses me. The detector just converts light into current, so I expected half the light to mean half the electrical power, and one bandwidth. Then I remembered that electrical power goes as current squared, but that made me expect a factor of 2 or \(\sqrt2\). Where does a 3 come from? And is it a property of detectors, or of this LED?

**Answer**

The 3 comes from combining the square law you remembered with the particular way this LED rolls off. We need the roll-off first.

**What is being halved**

Let the drive current be a steady part plus a small sinusoidal part,

\[
I(t)=I_0+I_1\cos\omega t ,\qquad \omega=2\pi f ,
\]

with \(I_1\) held fixed as the frequency \(f\) is changed. The light then has a steady part and an oscillating part. "Half optical power" refers to the oscillating part: the swing of the optical power is half its low-frequency value. Likewise, "half electrical power" refers to the alternating part of the photocurrent. The steady parts carry no signal and are left out of both definitions.

**The response of the carriers**

Let \(n\) be the density of injected electrons in the active layer, of area \(S\) and thickness \(d\). If all the current enters this layer, the injection rate per volume is \(G=I/(qSd)\), where \(q\) is the elementary charge. Carriers disappear at the rate \(n/\tau\), so

\[
\frac{dn}{dt}=G(t)-\frac{n}{\tau}.
\]

Here \(\tau\) is the total lifetime, covering radiative and nonradiative recombination. If the radiative lifetime is \(\tau_r\) and the photon energy is \(E_{\rm ph}\), the power generated in the layer is

\[
P(t)=E_{\rm ph}\,Sd\,\frac{n(t)}{\tau_r}.
\]

A fixed fraction of it escapes. So the light follows \(n(t)\), and the constants in front cancel when we compare one frequency with another.

Write the drive as \(G=G_0+\mathrm{Re}(G_1e^{i\omega t})\) and look for \(n=n_0+\mathrm{Re}(n_1e^{i\omega t})\). The equation is linear, so the steady and oscillating parts separate. The steady part gives

\[
0=G_0-\frac{n_0}{\tau}\quad\Rightarrow\quad n_0=G_0\tau .
\]

This contains no \(\omega\): the mean optical power does not fall when you modulate faster. For the oscillating part, the time derivative brings down a factor \(i\omega\):

\[
i\omega n_1=G_1-\frac{n_1}{\tau}
\quad\Rightarrow\quad
n_1\left(\frac1\tau+i\omega\right)=G_1
\quad\Rightarrow\quad
n_1=\frac{G_1\tau}{1+i\omega\tau}.
\]

At low frequency \(n_1\to G_1\tau\). Dividing by this value and taking the magnitude gives the relative optical swing

\[
M(\omega)=\left|\frac{1}{1+i\omega\tau}\right|
=\frac{1}{\sqrt{1+\omega^2\tau^2}} .
\]

Physically, the layer stores carriers for about a time \(\tau\), so the light at any moment reflects the current averaged over roughly the last \(\tau\), with the most recent current counting most. If the current swings up and down within that time, the average smooths the swing away. This is the response of a low-pass filter with one time constant, also called a single-pole response.

**The half-optical-power bandwidth**

Set the swing to one half and square both sides:

\[
\frac{1}{\sqrt{1+\omega^2\tau^2}}=\frac12
\;\Rightarrow\;
1+\omega^2\tau^2=4
\;\Rightarrow\;
\omega\tau=\sqrt3 .
\]

Therefore

\[
f_{\rm opt}=\frac{\sqrt3}{2\pi\tau}
=\frac{1.7321}{2\pi\times10^{-9}\ \mathrm{s}}
=275.7\ \mathrm{MHz}.
\]

**The half-electrical-power bandwidth**

A photodiode in its linear range gives a current proportional to the incident optical power, because each absorbed photon contributes on average a fixed amount of charge. The amplitude \(i_1\) of the alternating photocurrent is thus proportional to \(M\). In a load resistor \(R_L\), this current delivers the average power

\[
P_{\rm el}=\tfrac12 i_1^2R_L\;\propto\; M^2=\frac{1}{1+\omega^2\tau^2}.
\]

This assumes that the detector itself is much faster than the LED. Setting the relative power to one half gives

\[
\frac{1}{1+\omega^2\tau^2}=\frac12
\;\Rightarrow\;
\omega\tau=1
\;\Rightarrow\;
f_{\rm el}=\frac{1}{2\pi\tau}=159.2\ \mathrm{MHz}.
\]

**Where the 3 comes from**

Half the electrical power requires the optical swing to fall only to \(1/\sqrt2=0.707\), since squaring 0.707 gives one half. The swing reaches 0.707 at a lower frequency than it reaches 0.5. In terms of \(1/M^2=1+\omega^2\tau^2\), the two targets are 2 and 4, so

\[
\frac{f_{\rm opt}}{f_{\rm el}}
=\sqrt{\frac{4-1}{2-1}}=\sqrt3 .
\]

The square law supplies the 4 and the 2. The LED's response supplies the 1 that is subtracted from each.

Your guess of \(\sqrt2\) is what you would get by dropping that 1. Far above the roll-off, \(M\approx1/(\omega\tau)\). If this held at both half-power points, they would lie at \(\omega\tau=2\) and \(\omega\tau=\sqrt2\), with ratio \(\sqrt2\). But both points lie on the bend of the curve, where the 1 cannot be neglected.

The two criteria compare as follows:

| Frequency | Optical swing | Electrical power |
|---|---|---|
| 159.2 MHz | 0.707 (−1.51 dB) | 0.500 (−3.01 dB) |
| 275.7 MHz | 0.500 (−3.01 dB) | 0.250 (−6.02 dB) |

Both columns use \(10\log_{10}\) of a power ratio. Since the electrical ratio is the square of the optical one, its decibel value is twice as large. A "3 dB bandwidth" is therefore ambiguous until you know which power is meant. The LED is equally fast in both rows; only the criterion has changed.

As a check that does not use the formula for \(M\), the rate equation was integrated in time with a current modulated by 50% about its mean. The frequencies at which the optical swing and the mean-square alternating photocurrent fell to half came out at 275.66 and 159.15 MHz, in agreement with the formulas. The mean light stayed at its low-frequency value.

**What a shorter lifetime buys**

Both bandwidths are proportional to \(1/\tau\), but a larger bandwidth need not mean more signal. For \(\omega\tau\gg1\),

\[
|n_1|\approx\frac{G_1}{\omega},\qquad
|P_1|\approx E_{\rm ph}Sd\,\frac{G_1}{\omega\tau_r}.
\]

The total lifetime has dropped out. Suppose you shorten \(\tau\) by adding nonradiative recombination, with \(\tau_r\) and \(G_1\) held fixed. The low-frequency swing goes down, the bandwidth goes up, and the high-frequency swing stays where it was. Shortening \(\tau_r\) does raise the high-frequency swing.

**Is \(\sqrt3\) a property of detectors?**

No. It belongs to the single-pole response. Suppose the detector circuit has its own time constant, also 1 ns. The photocurrent then passes through two equal filters, and its relative amplitude is \(1/(1+\omega^2\tau^2)\). If you judge the optical swing from this photocurrent, the two conditions become

\[
1+\omega^2\tau^2=2\;\Rightarrow\;\omega\tau=1,
\]
\[
(1+\omega^2\tau^2)^2=2\;\Rightarrow\;\omega\tau=\sqrt{\sqrt2-1}=0.644 .
\]

The bandwidths are now 159.2 and 102.4 MHz, and their ratio is 1.554. Time integration with the second filter included gives the same ratio.

**A device with a 1 ns lifetime**

Consider a surface-emitting GaAs LED with a heavily p-doped active layer between wider-gap AlGaAs barriers. The barriers keep the injected electrons in the layer; without them, electrons would diffuse more than 1 μm within their lifetime, and the single-lifetime model of this layer would fail. The following are rough typical values: hole density \(p_0=8\times10^{18}\ \mathrm{cm^{-3}}\), layer thickness 0.5 μm, contact diameter 50 μm, current density \(J=500\ \mathrm{A/cm^2}\) and temperature 300 K. The current is 9.82 mA.

With \(n\ll p_0\), each electron meets a nearly fixed number of holes, which is why a single lifetime makes sense. Take a radiative coefficient \(B=10^{-10}\ \mathrm{cm^3/s}\) and an Auger coefficient \(C=10^{-30}\ \mathrm{cm^6/s}\), both rough. Reabsorption of the light in the layer, which creates new carriers and lengthens the effective radiative lifetime, is neglected. This is a real simplification: with the other rates fixed, a simple slab estimate without reflections gives bandwidths lower by about 8% to 25% for absorption coefficients of 1000 to 5000 cm⁻¹ (taken at \(kT\) above the gap). That range is a lower bound for this structure. The AlGaAs barriers have a lower refractive index (roughly 3.4 to 3.5 against 3.6) and trap about a quarter to a third of the light in the layer by total internal reflection. If the trapped light is reabsorbed, a ray estimate gives drops of roughly 20% to 35%, and reflection at the top surface adds more. The response would still have one time constant, so the ratio would not change. The rates per electron are

\[
Bp_0=0.800\ \mathrm{ns^{-1}},\qquad Cp_0^2=0.064\ \mathrm{ns^{-1}} .
\]

The other nonradiative rate is set to \(A=0.136\ \mathrm{ns^{-1}}\), so that the total is \(1\ \mathrm{ns^{-1}}\). Hence 80% of the recombination is radiative for these chosen values. The Auger coefficient is uncertain and larger values have been reported. Above about \(3\times10^{-30}\ \mathrm{cm^6/s}\) the radiative and Auger rates alone exceed \(1\ \mathrm{ns^{-1}}\). At \(7\times10^{-30}\ \mathrm{cm^6/s}\), with the same \(A\) and \(B\), the lifetime would be 0.72 ns and the radiative fraction 58%.

*Density dependence.* Each injected electron brings a hole with it, so the hole density is really \(p_0+n\). With equal Auger coefficients for the two carrier types, the recombination rate per volume is

\[
R(n)=An+Bn(p_0+n)+Cn(p_0+n)(p_0+2n).
\]

For a small signal, \(R(n_0+n_1)\approx R(n_0)+R'(n_0)n_1\), so \(1/\tau\) is replaced by the slope

\[
R'(n_0)=A+B(p_0+2n_0)+C(p_0^2+6p_0n_0+6n_0^2).
\]

Solving \(R(n_0)=J/(qd)\) gives \(n_0=6.19\times10^{16}\ \mathrm{cm^{-3}}\). The main additions to the slope are \(2Bn_0=0.0124\ \mathrm{ns^{-1}}\) and \(6Cp_0n_0=0.0030\ \mathrm{ns^{-1}}\), so both bandwidths rise by 1.5%. There is still one pole, so the ratio stays \(\sqrt3\).

To test this where the effect is large, the nonlinear equation was integrated at twenty times the current density with 1% modulation. The bandwidth rose by 27.9%, as the slope predicts, and the ratio was 1.7321. This is a test of the mathematics, not a proposed operating point: heating and optical gain were not included.

*Junction and source.* Some current charges the junction's space-charge capacitance \(C_s\), and some is lost in the source resistance \(R_s\), taken in parallel with an ideal current source. The bias current is held fixed. For nondegenerate electrons \(n\propto e^{qV/kT}\), so a small voltage change is \(v_1=(kT/q)\,n_1/n_0\). Conservation of the alternating current reads

\[
I_1=\frac{v_1}{R_s}+C_s\frac{dv_1}{dt}
+qSd\left(\frac{dn_1}{dt}+R'n_1\right).
\]

Substitute \(v_1\) and divide by \(qSd\). With the stored charge \(Q_0=qSdn_0\), this becomes

\[
(1+\sigma)\frac{dn_1}{dt}+(R'+\lambda)n_1=\frac{I_1}{qSd},
\]
\[
\sigma=\frac{C_s\,kT/q}{Q_0},\qquad
\lambda=\frac{kT/q}{R_sQ_0}.
\]

This is again a first-order equation, now with the lifetime \(\tau_{\rm eff}=(1+\sigma)/(R'+\lambda)\).

For a rough depletion width of 30 nm, \(C_s=7.48\) pF. With \(Q_0=9.74\) pC and \(kT/q=25.9\) mV, \(\sigma=0.020\), which slows the LED by 2%. This takes the junction to be no wider than the contact; a junction that extends well beyond it adds capacitance and can slow the LED much more. For \(R_s=50\ \Omega\), \(\lambda=0.053\ \mathrm{ns^{-1}}\), which speeds it up by 5%. Together with the density effect,

\[
\tau_{\rm eff}=\frac{1.020}{1.015+0.053}\ \mathrm{ns}\approx0.955\ \mathrm{ns}.
\]

Time integration of the nonlinear model with all three effects and 1% modulation gives 288.8 and 166.7 MHz. The last digits belong to the model, not the device: Fermi–Dirac statistics in the voltage relation raise both values by about 0.2%, and a 20 nm depletion width lowers them by about 1%. The ratio is still 1.7321.

*Detector.* A 50 Ω load and 1 pF give a time constant \(\tau_D=50\) ps and a true second pole. Let \(x=\omega\tau\) and \(a=(\tau_D/\tau)^2=0.0025\). The half-power conditions are

\[
(1+x^2)(1+ax^2)=K,
\]

with \(K=4\) for the optical criterion and \(K=2\) for the electrical one. Without the detector, \(x^2=K-1\). To first order in \(a\), \(x^2\) changes by \(-aK(K-1)\). Since the relative change of \(x\) is half that of \(x^2\), it is \(-aK/2\): about −0.5% and −0.25%. The higher frequency is lowered more, and the computed ratio falls slightly, to 1.728.

**Doping and temperature**

In this example, the 1 ns lifetime rests mainly on the heavy doping. With fewer holes and still \(n\ll p_0\), the rates \(Bp_0\) and \(Cp_0^2\) fall. Unless other recombination makes up the difference, \(\tau\) grows and both bandwidths fall as \(1/\tau\). Temperature matters too. If the junction warms to 350 K and \(B\) varies as \(T^{-3/2}\), with the other rates fixed, the radiative rate falls from 0.800 to \(0.635\ \mathrm{ns^{-1}}\). The total rate becomes \(0.835\ \mathrm{ns^{-1}}\), and both bandwidths drop by 16.5%, to about 230 and 133 MHz. That temperature law is a nondegenerate estimate. Here the hole density is 0.91 of the valence band's effective density of states, and the estimate exaggerates the drop. With Fermi–Dirac occupation and momentum-conserving transitions between parabolic bands, the drop is about 12%.

Two other assumptions hold up well for these values. The separation of the electron and hole quasi-Fermi levels is 1.7 \(kT\) below the band gap, so there is no net optical gain in this band model and the emission can be treated as spontaneous. Carrier diffusion across the layer was also computed, with a diffusion coefficient of 30 cm²/s, injection at one face and the whole rate \(A\) replaced by loss at the opposite face. It moved \(f_{\rm el}\) by −0.05% and left the ratio at 1.732.

So for your exercise, quote 276 MHz for half optical power and 159 MHz for half detected electrical power. If you measure a ratio clearly different from \(\sqrt3\), the small-signal response is not that of one time constant, and the detector circuit is a sensible first place to look. The numerical output below lists the main values used here.

## Computed values

```
Carrier lifetime: 1.000 ns
Half-optical bandwidth, formula: 275.66 MHz
Half-optical bandwidth, time integration: 275.66 MHz
Half-electrical bandwidth, formula: 159.15 MHz
Half-electrical bandwidth, time integration: 159.15 MHz
Ratio from time integration: 1.7321
Square root of 3: 1.7321
At f_el: relative optical swing 0.7071, -1.51 dB
At f_el: relative electrical power 0.5000, -3.01 dB
At f_el: relative mean optical power 1.0000
At f_opt: relative optical swing 0.5000, -3.01 dB
At f_opt: relative electrical power 0.2500, -6.02 dB
At f_opt: relative mean optical power 1.0000
Two equal 1 ns poles: optical 159.15 MHz
Two equal 1 ns poles: electrical 102.43 MHz
Two equal 1 ns poles: ratio 1.5538
GaAs LED: hole density 8.0e+18 cm^-3, T 300 K
Radiative coefficient 1.0e-10 cm^3/s, Auger 1.0e-30 cm^6/s
Radiative rate 0.800 per ns
Auger rate 0.064 per ns
Remaining nonradiative rate 0.136 per ns
Radiative fraction 0.800
Layer 0.50 um, contact diameter 50 um
Current density 500 A/cm^2, current 9.82 mA
Bias electron density 6.194e+16 cm^-3
Density effect on both bandwidths: +1.54 %
At 20 times the current: density 1.097e+18 cm^-3
At 20 times the current: bandwidth shift +27.9 %
At 20 times the current: ratio 1.7321
Heating to 350 K: bandwidth shift -16.5 %
Depletion width 30 nm, capacitance 7.48 pF
Space-charge effect on bandwidth: -1.95 %
Junction resistance 2.63 ohm, source 50 ohm
Source-resistance effect on bandwidth: +5.31 %
Density, storage and source together: f_opt 288.81 MHz
Density, storage and source together: f_el 166.74 MHz
Density, storage and source together: ratio 1.7321
Modulation depth 0.8: ratio 1.7321
Detector 50 ohm, 1.0 pF: 50 ps
Detector effect on f_opt: -0.49 %
Detector effect on f_el: -0.25 %
With this detector: ratio 1.7278
Electron diffusion coefficient 30 cm^2/s
Diffusion and far-interface loss: f_el shift -0.05 %
Diffusion and far-interface loss: ratio 1.7321
Effective masses: electron 0.067, hole 0.50 m_e
n/Nc 0.142, p/Nv 0.909
Electron degeneracy factor on kT/q: 1.050
Quasi-Fermi separation minus gap: -1.68 kT
```
